**Born and full Coulomb mobility of a two-dimensional electron sheet**

The program examines $\tau=16\varepsilon^2\hbar E/(NZ^2e^4)$ and $\mu=32\varepsilon^2\hbar k_BT/(NZ^2e^3m)$ for unscreened charges $Ze$ of areal density $N$ in a sheet of electrons with mass $m$, energy $E$ and temperature $T$, in a medium of permittivity $\varepsilon$. It asserts that the Fourier transform, the golden-rule rate and the angular collision integral, each found by quadrature, agree with the derived formulas. It also asserts that the mobility computed from the current on a wave-vector grid agrees with the closed form at 150 K and 300 K. Phase shifts from the integrated radial equation and an explicit partial-wave sum confirm the factor $\pi\eta/\tanh\pi\eta$, with $\eta^2=R/E$ and $R=mZ^2e^4/(32\pi^2\varepsilon^2\hbar^2)$, by which the full relaxation time exceeds the Born one. Further assertions confirm the mobility exponents 1/2 and 1 in the low- and high-temperature limits of the full Coulomb result. For the example at 150 K the output gives a Born mobility of about 14300 cm²/Vs and a full Coulomb value of about 18900 cm²/Vs. It also sizes screening, a gate, well width, nonparabolicity, degeneracy, phonons and the random potential; these are estimates for the stated parameters, not measured values.

## Numerical check

```python
# Result under test: unscreened point charges Z*e lying in an ideal electron
# sheet give, in the Born approximation,
#   tau(E) = 16 eps^2 hbar E / (N Z^2 e^4)        (momentum relaxation time)
#   mu(T)  = 32 eps^2 hbar k T / (N Z^2 e^3 m)    (nondegenerate mobility)
# eps: permittivity, N: charges per area, m: electron mass, E: kinetic energy.
# The exact planar Coulomb problem multiplies tau by b/tanh(b), where
# b = pi*sqrt(Ry/E) and Ry = m Z^2 e^4 / (32 pi^2 eps^2 hbar^2).
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import loggamma

e, hbar, kB = const.e, const.hbar, const.k
eps0, m_e = const.epsilon_0, const.m_e
meV = 1e-3 * e

# Rough typical parameters of a cooled III-V quantum-well channel
Z = 1
mass_ratio = 0.04
eps_rel = 14.0
N = 5e10 * 1e4            # fixed charges, m^-2
n_el = 1e10 * 1e4         # electrons, m^-2
T0 = 150.0                # K
well = 6e-9               # m
gate = 20e-9              # m
alpha = 1.5 / e           # nonparabolicity, 1/J
phonon = 30 * meV
eps_inf = 12.0            # high-frequency relative permittivity
m = mass_ratio * m_e
eps = eps_rel * eps0


def tau_born(E):
    return 16 * eps**2 * hbar * E / (N * Z**2 * e**4)


def mu_born(T, mass=m):
    return 32 * eps**2 * hbar * kB * T / (N * Z**2 * e**3 * mass)


def wave_number(E):
    return np.sqrt(2 * m * E) / hbar


def potential(q):
    return Z * e**2 / (2 * eps * q)


def rydberg(mass):
    return mass * Z**2 * e**4 / (32 * np.pi**2 * eps**2 * hbar**2)


def angles(count):
    return (np.arange(count) + 0.5) * 2 * np.pi / count - np.pi


# --- Fourier transform of the Coulomb energy, by oscillatory quadrature
q_test = 1.7
radial = mp.quadosc(lambda r: mp.besselj(0, q_test * r),
                    [0, mp.inf], omega=q_test)
transform = Z * e**2 / (4 * np.pi * eps) * 2 * np.pi * float(radial)
assert abs(transform / potential(q_test) - 1) < 1e-6


# --- Golden rule over the whole plane of final states, narrow energy shell
def shell_rate(E):
    width = 0.002
    y = np.linspace(1 - 6 * width, 1 + 6 * width, 241)
    dE = (y[1] - y[0]) * E
    delta = np.exp(-0.5 * ((y - 1) / width)**2)
    delta /= width * E * np.sqrt(2 * np.pi)
    th = angles(12000)
    k = wave_number(E)
    total = 0.0
    for yi, di in zip(y, delta):
        kp = k * np.sqrt(yi)
        q = np.sqrt((kp * np.cos(th) - k)**2 + (kp * np.sin(th))**2)
        total += di * np.sum(potential(q)**2 * (1 - np.cos(th)))
    states = m / hbar**2 * dE * (2 * np.pi / th.size) / (2 * np.pi)**2
    return 2 * np.pi / hbar * N * total * states


# Shell width 0.2 % blurs the smallest angles, hence the tolerance
for E in (5 * meV, 40 * meV):
    assert abs(shell_rate(E) * tau_born(E) - 1) < 5e-3


# --- Collision integral acting on cos(phi) on one energy circle
def circle_rate(E, phi=0.7, count=4000):
    th = angles(count)
    k = wave_number(E)
    q = k * np.hypot(np.cos(th) - 1, np.sin(th))
    W = N * m / (2 * np.pi * hbar**3) * potential(q)**2
    change = np.sum(W * (np.cos(phi) - np.cos(phi + th)))
    return change * 2 * np.pi / count / np.cos(phi)


for phi in (0.2, 0.7, 2.5):
    assert abs(circle_rate(20 * meV, phi) * tau_born(20 * meV) - 1) < 1e-6


# --- The unweighted rate diverges as the inverse of the smallest angle
def unweighted(cut):
    return quad(lambda t: 1 / np.sin(t / 2)**2, cut, np.pi, limit=200)[0]


assert abs(unweighted(0.005) / unweighted(0.01) - 2) < 1e-3


# --- Mobility from the current of the linearized distribution on a k grid
def grid_mobility(T):
    kT = kB * T
    table_E = np.linspace(0, 70 * kT, 351)
    table_tau = np.zeros_like(table_E)
    table_tau[1:] = [1 / circle_rate(E) for E in table_E[1:]]
    p = np.linspace(-8, 8, 801) * np.sqrt(m * kT)
    px, py = np.meshgrid(p, p, indexing="ij")
    E = (px**2 + py**2) / (2 * m)
    f0 = np.exp(-E / kT)
    slope = np.gradient(f0, p, axis=0)
    tau = np.interp(E, table_E, table_tau)
    return e * np.sum(-px / m * tau * slope) / np.sum(f0)


mu_grid = {T: grid_mobility(T) for T in (T0, 2 * T0)}
for T, value in mu_grid.items():
    assert abs(value / mu_born(T) - 1) < 2e-3


# --- Exact planar Coulomb phase shifts, by integrating the radial equation
def phase_shift(j, eta, R=400.0):
    l = j - 0.5
    c = l * (l + 1)
    r0 = 1e-3
    a = eta / (l + 1)
    u0 = r0**(l + 1) * (1 + a * r0)
    v0 = (l + 1) * r0**l + a * (l + 2) * r0**(l + 1)
    sol = solve_ivp(
        lambda r, y: [y[1], (2 * eta / r + c / r**2 - 1) * y[0]],
        (r0, R), [u0, v0], method="DOP853", rtol=1e-9, atol=1e-13)
    assert sol.success
    u, v = sol.y[:, -1]
    local_k = 1 - eta / R - (c + eta**2) / (2 * R**2)
    free = R - eta * np.log(2 * R) - l * np.pi / 2
    free += (c + eta**2) / (2 * R)
    return np.arctan2(u * local_k, v) - free


for eta in (0.6, -0.6):
    shifts = [phase_shift(j, eta) for j in range(3)]
    for j in range(2):
        found = np.sin(shifts[j + 1] - shifts[j])**2
        assert abs(found - eta**2 / ((j + 0.5)**2 + eta**2)) < 1e-3

# --- Transport cross-section: explicit partial-wave sum against closed form
for eta in (0.2, 0.6, 1.5):
    j = np.arange(200001)
    delta = np.imag(loggamma(j + 0.5 + 1j * eta))
    k_sigma = 4 * np.sum(np.sin(np.diff(delta))**2)
    closed = 2 * np.pi * eta * np.tanh(np.pi * eta)
    assert abs(k_sigma / closed - 1) < 1e-3
    E = rydberg(m) / eta**2
    speed = hbar * wave_number(E) / m
    tau_full = 1 / (N * speed * k_sigma / wave_number(E))
    b = np.pi * eta
    assert abs(tau_full / tau_born(E) / (b / np.tanh(b)) - 1) < 1e-3

# --- Thermal averages of tau/tau_born, giving mobility ratios
x, w = np.polynomial.laguerre.laggauss(60)
half_angles = (np.arange(2000) + 0.5) * np.pi / 2000


def coulomb_ratio(T, mass=m):
    b = np.pi * np.sqrt(rydberg(mass) / (x * kB * T))
    return np.sum(w * x**2 * b / np.tanh(b)) / 2


def static_ratio(T, factor):
    # factor(q, T) multiplies the bare potential
    k = wave_number(x * kB * T)
    q = 2 * k[:, None] * np.sin(half_angles / 2)[None, :]
    mean_square = np.mean(factor(q, T)**2, axis=1)
    return np.sum(w * x**2 / mean_square) / 2


def exponent(ratio, T):
    up, down = 1.01 * T, T / 1.01
    return 1 + np.log(ratio(up) / ratio(down)) / np.log(up / down)


T_ry = rydberg(m) / kB
assert abs(exponent(coulomb_ratio, 1e-4 * T_ry) - 0.5) < 1e-3
assert abs(exponent(coulomb_ratio, 1e4 * T_ry) - 1) < 1e-3
first_order = np.pi**2 / (6 * 1e3)
assert abs((coulomb_ratio(1e3 * T_ry) - 1) / first_order - 1) < 5e-3


def q_screen(T):
    return e**2 * n_el / (2 * eps * kB * T)


z = (np.arange(400) + 0.5) / 400 * well - well / 2
density = 2 / well * np.cos(np.pi * z / well)**2
q_table = np.linspace(0, 4e9, 3001)
form = np.exp(-np.outer(q_table, np.abs(z))) @ density * well / 400
assert abs(form[0] - 1) < 1e-9


def by_electrons(T):
    return static_ratio(T, lambda q, t: q / (q + q_screen(t)))


def by_gate(T):
    return static_ratio(T, lambda q, t: 1 - np.exp(-2 * q * gate))


def by_width(T):
    return static_ratio(T, lambda q, t: np.interp(q, q_table, form))


def by_band(T):
    a = alpha * kB * T
    gamma = x * (1 + a * x)
    top = np.sum(w * gamma**2 / (1 + 2 * a * x)**2)
    return top / np.sum(w * (1 + 2 * a * x)) / 2


def by_degeneracy(T):
    filling = n_el * np.pi * hbar**2 / (m * kB * T)
    level = np.log(np.expm1(filling))
    top = quad(lambda s: s / (1 + np.exp(s - level)), 0, 60)[0]
    return top / filling


# --- Polar optical phonons: bulk coupling summed over the normal wave number
line = quad(lambda s: 1 / (1 + s * s) / (2 * np.pi), -np.inf, np.inf)[0]
assert abs(line - 0.5) < 1e-8


def phonon_rate(T):
    E = 2 * kB * T
    k = wave_number(E)
    occupation = 1 / np.expm1(phonon / (kB * T))
    contrast = (1 / eps_inf - 1 / eps_rel) / eps0
    rate = 0.0
    for E2, number in ((E + phonon, occupation),
                       (E - phonon, occupation + 1)):
        if E2 > 0:
            k2 = wave_number(E2)
            c = np.cos(half_angles)
            q = np.sqrt(k**2 + k2**2 - 2 * k * k2 * c)
            M2 = e**2 * phonon * contrast / 2 * line / q
            rate += number * np.mean(M2 * (1 - k2 / k * c))
    return 2 * np.pi / hbar * m / (2 * np.pi * hbar**2) * rate


# --- Worked example
E0 = 2 * kB * T0
k0 = wave_number(E0)
v0 = hbar * k0 / m
tau0 = tau_born(E0)
qs = q_screen(T0)
spread = quad(lambda s: s / (s + qs / k0)**2, 0, 2, limit=200)[0]
rms = Z * e**2 / (2 * eps) * np.sqrt(N * spread / (2 * np.pi))

print(f"mass = {mass_ratio} m_e, rel. permittivity = {eps_rel}")
print(f"fixed charges = {N/1e4:.1e} cm^-2, Z = {Z}")
print(f"electrons = {n_el/1e4:.1e} cm^-2")
print(f"temperature = {T0:.0f} K, kT = {kB*T0/meV:.2f} meV")
print(f"mean transport energy 2kT = {E0/meV:.2f} meV")
print(f"wave number at 2kT = {k0*1e-9:.4f} nm^-1")
print(f"speed at 2kT = {v0*100:.3e} cm/s")
print(f"tau/E = {tau_born(meV)*1e12:.5f} ps/meV")
print(f"tau at 2kT = {tau0*1e12:.4f} ps")
print(f"mean free path at 2kT = {v0*tau0*1e9:.0f} nm")
print(f"k times mean free path = {k0*v0*tau0:.1f}")
print(f"Born mobility = {mu_born(T0)*1e4:.0f} cm2/Vs")
print(f"  the same = {mu_born(T0):.3f} m2/Vs")
print(f"  from k-grid current = {mu_grid[T0]*1e4:.0f} cm2/Vs")
print(f"Ry = {rydberg(m)/meV:.3f} meV")
print(f"pi^2 Ry/6 = {np.pi**2*rydberg(m)/6/meV:.3f} meV")
print(f"pi*eta at 2kT = {np.pi*np.sqrt(rydberg(m)/E0):.3f}")
print("T (K), Born mu, full Coulomb mu (cm2/Vs), full exponent")
for T in (75, 150, 300, 600):
    born = mu_born(T) * 1e4
    r = coulomb_ratio(T)
    p = exponent(coulomb_ratio, T)
    print(f"  {T:4d}  {born:8.0f}  {born*r:8.0f}  {p:.3f}")
heavy = 0.5


def heavy_ratio(T):
    return coulomb_ratio(T, heavy * m_e)


print(f"mass {heavy} m_e at {T0:.0f} K: full/Born = {heavy_ratio(T0):.2f},"
      f" exponent = {exponent(heavy_ratio, T0):.3f}")
print(f"Neglected effects at {T0:.0f} K: mu/mu_Born, exponent of T")
for name, effect in (("full Coulomb", coulomb_ratio),
                     ("electron screening", by_electrons),
                     (f"gate at {gate*1e9:.0f} nm", by_gate),
                     (f"well width {well*1e9:.0f} nm", by_width),
                     ("nonparabolic band", by_band),
                     ("degeneracy", by_degeneracy)):
    print(f"  {name}: {effect(T0):.3f}, {exponent(effect, T0):.3f}")
print(f"nonparabolicity = {alpha*e:.1f} 1/eV")
print(f"screening wave number = {qs*1e-9:.5f} nm^-1")
print(f"filling n/N2D = {n_el*np.pi*hbar**2/(m*kB*T0):.4f}")
print(f"phonon energy = {phonon/meV:.0f} meV,"
      f" high-freq. permittivity = {eps_inf:.0f}")
for T in (150, 300):
    print(f"rates at 2kT, {T} K: charges {1e-12/tau_born(2*kB*T):.3f},"
          f" phonons {phonon_rate(T)*1e-12:.3f} ps^-1")
print(f"rms random potential = {rms/meV:.2f} meV")
print(f"rms random potential / kT = {rms/(kB*T0):.2f}")
print("no test failed")
```

Running it gives:

```
mass = 0.04 m_e, rel. permittivity = 14.0
fixed charges = 5.0e+10 cm^-2, Z = 1
electrons = 1.0e+10 cm^-2
temperature = 150 K, kT = 12.93 meV
mean transport energy 2kT = 25.85 meV
wave number at 2kT = 0.1647 nm^-1
speed at 2kT = 4.768e+07 cm/s
tau/E = 0.01261 ps/meV
tau at 2kT = 0.3259 ps
mean free path at 2kT = 155 nm
k times mean free path = 25.6
Born mobility = 14332 cm2/Vs
  the same = 1.433 m2/Vs
  from k-grid current = 14333 cm2/Vs
Ry = 2.777 meV
pi^2 Ry/6 = 4.567 meV
pi*eta at 2kT = 1.030
T (K), Born mu, full Coulomb mu (cm2/Vs), full exponent
    75      7166     11391  0.680
   150     14332     18892  0.779
   300     28664     33442  0.864
   600     57328     62236  0.923
mass 0.5 m_e at 150 K: full/Born = 3.44, exponent = 0.514
Neglected effects at 150 K: mu/mu_Born, exponent of T
  full Coulomb: 1.318, 0.779
  electron screening: 1.087, 0.898
  gate at 20 nm: 1.075, 0.961
  well width 6 nm: 1.484, 1.177
  nonparabolic band: 0.868, 0.871
  degeneracy: 1.012, 0.988
nonparabolicity = 1.5 1/eV
screening wave number = 0.00500 nm^-1
filling n/N2D = 0.0463
phonon energy = 30 meV, high-freq. permittivity = 12
rates at 2kT, 150 K: charges 3.068, phonons 0.310 ps^-1
rates at 2kT, 300 K: charges 1.534, phonons 8.240 ps^-1
rms random potential = 10.34 meV
rms random potential / kT = 0.80
no test failed
```
